**Band-edge tunnelling through a grain-boundary double barrier**

For a symmetric depletion barrier with band bending $E_b$, the WKB factor at the grain band edge is $\exp(-2E_b/E_{00})$, against $\exp(-E_b/E_{00})$ for a one-sided barrier of equal band bending and doping. Here $E_{00}=(q\hbar/2)\sqrt{N/(m\varepsilon)}$, with donor density $N$, effective mass $m$, permittivity $\varepsilon$ and elementary charge $q$. The program asserts the barrier shape by a finite-difference solution of Poisson's equation and the exponents by quadrature for three parameter sets. It integrates the wave equation to assert the exponents of both barriers and the leading law $T\simeq17.5\,(E/E_{00})\exp(-2E_b/E_{00})$ of the double barrier near the edge, where $E$ is the energy above the edge. It also asserts the energy at which the thermally weighted WKB factor is greatest and the dilute limit of the calculation with free electrons. For rough In$_2$O$_3$ parameters the output gives exponents of 14.5 and 28.9. With all donors ionised and a local electron density, free electrons at 300 K raise the latter to 42.3, and the room-temperature current passes near the barrier top, not at the band edge.

## Check in Python

```python
"""
Tunnelling through a symmetric grain-boundary barrier U(x)=Eb*(1-|x|/w)^2.
Result under test: the WKB factor at the grain band edge is exp(-2*Eb/E00),
against exp(-Eb/E00) for a one-sided barrier of equal band bending and doping.
Eb: band bending, w: depletion width of one side, N: donor density,
E00 = (q*hbar/2)*sqrt(N/(m*eps)), m: effective mass, eps: permittivity.
lam = Eb/E00 and a = E/Eb are the dimensionless barrier strength and energy.
For large lam and (E/E00)*ln(lam) << 1 the true transmission of the double
barrier approaches C*(E/E00)*exp(-2*Eb/E00).
Energies are in eV, lengths in m and densities in m^-3 unless named otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma

q, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
kB = const.k / q


def depletion_width(Eb, N, eps_r):
    return np.sqrt(2 * eps_r * eps0 * Eb / (q * N))


def tunnelling_energy(N, mass, eps_r):
    return 0.5 * hbar * np.sqrt(N / (mass * m0 * eps_r * eps0))


def action_from_definition(E, Eb, N, mass, eps_r, sides):
    """Twice the integral of kappa(x), by quadrature over position."""
    w = depletion_width(Eb, N, eps_r)
    curvature = q * N / (eps_r * eps0)
    turning = w * (1 - np.sqrt(E / Eb))

    def kappa(fraction):
        x = fraction * turning
        U = 0.5 * curvature * (w - x)**2
        return np.sqrt(2 * mass * m0 * q * max(U - E, 0.0)) / hbar

    return 2 * sides * turning * quad(kappa, 0, 1, epsabs=1e-3, limit=200)[0]


def action_formula(E, Eb, E00, sides):
    a = E / Eb
    if a == 0:
        return sides * Eb / E00
    shape = np.sqrt(1 - a) - a * np.arccosh(1 / np.sqrt(a))
    return sides * Eb / E00 * shape


def half_barrier(lam, a):
    """Even and odd solutions and slopes at the depletion edge, unit w."""
    def rhs(s, y):
        v = lam**2 * ((1 - s)**2 - a)
        return [y[1], v * y[0], y[3], v * y[2]]
    sol = solve_ivp(rhs, (0, 1), [1, 0, 0, 1], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


def exact_double(lam, a):
    k = lam * np.sqrt(a)
    e, de, o, do = half_barrier(lam, a)
    return k**2 / ((k**2 * e**2 + de**2) * (k**2 * o**2 + do**2))


def exact_single(lam, a, k_metal):
    k = lam * np.sqrt(a)
    e, de, o, do = half_barrier(lam, a)
    psi, slope = e - 1j * k_metal * o, de - 1j * k_metal * do
    incoming = 0.5 * (psi + 1j * slope / k)
    return k_metal / k / abs(incoming)**2


# Fermi-Dirac electrons, with quadrature in the square root of energy
nodes, weights = np.polynomial.legendre.leggauss(400)
y_fermi, w_fermi = 4 * (nodes + 1), 4 * weights


def electron_density(eta, T, mass):
    Nc = 2 * (mass * m0 * const.k * T / (2 * np.pi * hbar**2))**1.5
    eta = np.asarray(eta, dtype=float)
    occupation = expit(eta[..., None] - y_fermi**2)
    return Nc * 4 / np.sqrt(np.pi) * (occupation @ (w_fermi * y_fermi**2))


def reduced_fermi_level(N, T, mass):
    return brentq(lambda z: float(electron_density(z, T, mass)) / N - 1,
                  -40, 40, xtol=1e-13)


def action_with_carriers(E, Eb, N, mass, eps_r, T):
    """Double-barrier action with electrons kept in Poisson's equation."""
    eta = reduced_fermi_level(N, T, mass)
    bulk = float(electron_density(eta, T, mass))
    g, wg = np.polynomial.legendre.leggauss(60)
    y, wy = 0.5 * (g + 1), 0.5 * wg
    g, wg = np.polynomial.legendre.leggauss(40)
    t, wt = 0.5 * (g + 1), 0.5 * wg
    U = E + (Eb - E) * y**2
    n = electron_density(eta - U[:, None] * t / (kB * T), T, mass)
    charge_integral = U * ((1 - n / bulk) @ wt)
    integrand = np.sqrt((U - E) / charge_integral) * 2 * (Eb - E) * y
    return 2 / tunnelling_energy(N, mass, eps_r) * float(wy @ integrand)


# Rough typical parameters for a polycrystalline In2O3 film
mass, eps_r, N_cm3, Eb, T = 0.2, 9.0, 1e18, 0.2, 300.0
grain_nm, gap = 60.0, 2.8
N = N_cm3 * 1e6
w = depletion_width(Eb, N, eps_r)
E00 = tunnelling_energy(N, mass, eps_r)
lam = Eb / E00
kT = kB * T

# Test: Poisson's equation with a charged sheet, by finite differences
half = 500
h = w / half
source = np.full(2 * half - 1, q * N / (eps_r * eps0) * h**2)
source[half - 1] -= q * (2 * N * w) / (eps_r * eps0) * h
bands = np.ones((3, source.size))
bands[1] = -2
profile = solve_banded((1, 1), bands, source)
assert abs(profile[half - 1] / Eb - 1) < 1e-6
assert abs(profile[0] / h) < 0.002 * 2 * Eb / w
position = np.arange(1, 2 * half) * h - w
assert np.max(abs(profile - Eb * (1 - abs(position) / w)**2)) < 1e-6 * Eb

# Test: action by quadrature for different barriers and energies
for case in [(Eb, N, mass, eps_r), (0.5, 2e25, 0.35, 12.0),
             (0.08, 3e23, 0.1, 6.0)]:
    e00_case = tunnelling_energy(*case[1:])
    for sides in (1, 2):
        for a in (0.0, 0.05, 0.4, 0.9):
            direct = action_from_definition(a * case[0], *case, sides)
            formula = action_formula(a * case[0], case[0], e00_case, sides)
            assert abs(direct / formula - 1) < 1e-5

# Test: exact waves approach WKB at fixed a, with error of order 1/lam
for strength in (20.0, 40.0, 80.0):
    error = np.log(exact_double(strength, 0.2)) \
        + action_formula(0.2, 1.0, 1 / strength, 2)
    assert abs(error) < 4 / strength

# Test: band-edge prefactor, with cusp corrections of order 1/lam
C_edge = 1024 * np.pi**2 / gamma(-0.25)**4
for strength in (20.0, 40.0, 80.0):
    small = 1e-6
    ratio = exact_double(strength, small / strength) \
        / (C_edge * small * np.exp(-2 * strength))
    assert abs(ratio - 1) < 1 / strength

# Test: exponential slopes of exact transmission at fixed E/E00
small = 1e-4
slope_double = -np.log(exact_double(60, small / 60)
                       / exact_double(30, small / 30)) / 30
slope_single = -np.log(exact_single(60, small / 60, 90)
                       / exact_single(30, small / 30, 45)) / 30
assert abs(slope_double - 2) < 2e-3
assert abs(slope_single - 1) < 2e-3

# Test: energy of greatest thermally weighted WKB factor
for temperature in (100.0, 200.0, 300.0):
    for sides in (1, 2):
        thermal = kB * temperature
        best = minimize_scalar(
            lambda E: action_from_definition(E, Eb, N, mass, eps_r, sides)
            + E / thermal, bounds=(1e-6 * Eb, (1 - 1e-6) * Eb),
            method="bounded", options={"xatol": 1e-8})
        predicted = Eb / np.cosh(E00 / (sides * thermal))**2
        assert abs(best.x - predicted) < 1e-3 * Eb

# Test: dilute limit of the electron calculation against Boltzmann statistics
uB = Eb / kT
boltzmann = quad(lambda y: 2 * y / np.sqrt(
    1 + np.expm1(-uB * y**2) / (uB * y**2)), 1e-4, 1)[0]
dilute = action_with_carriers(0.0, Eb, 1e20, mass, eps_r, T) \
    / (2 * Eb / tunnelling_energy(1e20, mass, eps_r))
assert abs(dilute / boltzmann - 1) < 1e-3

# Example: energies and neglected effects
S1, S2 = action_formula(0, Eb, E00, 1), action_formula(0, Eb, E00, 2)
E_probe = 1e-3
T_probe = exact_double(lam, E_probe / Eb)
peak_double = Eb / np.cosh(E00 / (2 * kT))**2
peak_single = Eb / np.cosh(E00 / kT)**2
mu = kT * reduced_fermi_level(N, T, mass)
below = quad(lambda E: np.exp(-action_formula(E, Eb, E00, 2))
             * expit((mu - E) / kT), 0, Eb, epsabs=1e-13, limit=200)[0]
above = kT * np.log1p(np.exp((mu - Eb) / kT))
S_tail = action_with_carriers(0.0, Eb, N, mass, eps_r, T)
S_peak = action_formula(peak_double, Eb, E00, 2)
S_peak_tail = action_with_carriers(peak_double, Eb, N, mass, eps_r, T)
T_cold = 10.0
EF_cold = kB * T_cold * reduced_fermi_level(N, T_cold, mass)
S_cold = action_formula(EF_cold, Eb, E00, 2)
S_cold_tail = action_with_carriers(EF_cold, Eb, N, mass, eps_r, T_cold)
S_band = S2 * quad(lambda y: 2 * y * np.sqrt(1 - Eb * y**2 / gap), 0, 1)[0]
donors = N * (2 * w)**3
spread = 0.5 * S2 / np.sqrt(donors)

print(f"Effective mass (rough): {mass:.2f} electron masses")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Donor density (rough): {N_cm3:.1e} cm^-3")
print(f"Band bending Eb (rough): {Eb:.3f} eV")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Depletion width, one side: {w*1e9:.2f} nm")
print(f"Full barrier width 2w: {2*w*1e9:.2f} nm")
print(f"Grain size (rough): {grain_nm:.0f} nm")
print(f"Boundary electron density: {2*N*w*1e-4:.3e} cm^-2")
print(f"Peak field: {2*Eb/w*1e-8:.3f} MV/cm")
print(f"E00: {E00:.5f} eV")
print(f"One-sided exponent Eb/E00: {S1:.3f} (no unit)")
print(f"Double exponent 2Eb/E00: {S2:.3f} (no unit)")
print(f"One-sided WKB factor: {np.exp(-S1):.3e} (no unit)")
print(f"Double WKB factor: {np.exp(-S2):.3e} (no unit)")
print(f"Exact-wave exponent slope, one-sided: {slope_single:.5f} (no unit)")
print(f"Exact-wave exponent slope, double: {slope_double:.5f} (no unit)")
print(f"Edge prefactor C: {C_edge:.4f} (no unit)")
print(f"Probe energy above band edge: {E_probe:.4f} eV")
print(f"Exact-wave T at probe energy: {T_probe:.3e} (no unit)")
print(f"Edge-law T at probe energy: "
      f"{C_edge*E_probe/E00*np.exp(-S2):.3e} (no unit)")
print(f"WKB peak-current energy, double, 300 K: {peak_double:.4f} eV")
print(f"WKB peak-current energy, one-sided, 300 K: {peak_single:.4f} eV")
print(f"Temperature E00/(2k): {E00/(2*kB):.1f} K")
print(f"Fermi level from band edge, 300 K: {mu:.4f} eV")
print(f"Tunnelling share of conductance, 300 K: "
      f"{100*below/(below+above):.1f} %")
print(f"Conductance over thermionic part, 300 K: "
      f"{(below+above)/above:.3f} (no unit)")
print(f"Band-edge exponent with carriers, 300 K: {S_tail:.3f} (no unit)")
print(f"Band-edge factor with carriers, 300 K: {np.exp(-S_tail):.3e} (no unit)")
print(f"Exponent at peak energy, depletion: {S_peak:.4f} (no unit)")
print(f"Exponent at peak energy, carriers: {S_peak_tail:.4f} (no unit)")
print(f"Low temperature used: {T_cold:.0f} K")
print(f"Fermi level above band edge, 10 K: {EF_cold:.4f} eV")
print(f"Exponent at Fermi level, depletion: {S_cold:.3f} (no unit)")
print(f"Exponent at Fermi level, carriers, 10 K: {S_cold_tail:.3f} (no unit)")
print(f"Band gap for two-band estimate (rough): {gap:.1f} eV")
print(f"Band-edge exponent, two-band estimate: {S_band:.3f} (no unit)")
print(f"Mean donor spacing N^(-1/3): {N**(-1/3)*1e9:.2f} nm")
print(f"Mean donors in a cube of side 2w: {donors:.1f} (count)")
print(f"Crude exponent spread from donor count: {spread:.2f} (no unit)")
print("all tests passed")
```

Running it gives:

```
Effective mass (rough): 0.20 electron masses
Relative permittivity (rough): 9.0
Donor density (rough): 1.0e+18 cm^-3
Band bending Eb (rough): 0.200 eV
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Depletion width, one side: 14.10 nm
Full barrier width 2w: 28.21 nm
Grain size (rough): 60 nm
Boundary electron density: 2.821e+12 cm^-2
Peak field: 0.284 MV/cm
E00: 0.01384 eV
One-sided exponent Eb/E00: 14.452 (no unit)
Double exponent 2Eb/E00: 28.905 (no unit)
One-sided WKB factor: 5.290e-07 (no unit)
Double WKB factor: 2.798e-13 (no unit)
Exact-wave exponent slope, one-sided: 0.99996 (no unit)
Exact-wave exponent slope, double: 2.00014 (no unit)
Edge prefactor C: 17.5075 (no unit)
Probe energy above band edge: 0.0010 eV
Exact-wave T at probe energy: 4.329e-13 (no unit)
Edge-law T at probe energy: 3.540e-13 (no unit)
WKB peak-current energy, double, 300 K: 0.1863 eV
WKB peak-current energy, one-sided, 300 K: 0.1521 eV
Temperature E00/(2k): 80.3 K
Fermi level from band edge, 300 K: -0.0169 eV
Tunnelling share of conductance, 300 K: 69.6 %
Conductance over thermionic part, 300 K: 3.293 (no unit)
Band-edge exponent with carriers, 300 K: 42.260 (no unit)
Band-edge factor with carriers, 300 K: 4.432e-19 (no unit)
Exponent at peak energy, depletion: 0.3492 (no unit)
Exponent at peak energy, carriers: 0.3773 (no unit)
Low temperature used: 10 K
Fermi level above band edge, 10 K: 0.0182 eV
Exponent at Fermi level, depletion: 22.645 (no unit)
Exponent at Fermi level, carriers, 10 K: 23.729 (no unit)
Band gap for two-band estimate (rough): 2.8 eV
Band-edge exponent, two-band estimate: 28.382 (no unit)
Mean donor spacing N^(-1/3): 10.00 nm
Mean donors in a cube of side 2w: 22.4 (count)
Crude exponent spread from donor count: 3.05 (no unit)
all tests passed
```
